# Reading a breakthrough front backwards

**Student:** I have two breakthrough runs with silicon tetrachloride vapour in dry nitrogen on a carbon bed, and I'm to extract an uptake rate and an adsorption constant. There are three times per run. That looks like too little.

**Lecturer:** State the problem in full, and we'll count.

**Student:** The readings are made for the exercise and rounded to whole seconds. Each bed starts clean, and the feed is switched on at time zero. The outlet concentration $c$ is divided by the feed concentration $c_0$ to give $x=c/c_0$.

| Outlet level $x$ | Bed of 20 cm: time (s) | Bed of 30 cm: time (s) |
|---|---|---|
| 1/10 | 9085 | 14079 |
| 1/2 | 9843 | 14849 |
| 9/10 | 11120 | 16124 |

Each time has an independent standard error $\sigma$ of 6 s, rounding included. The feed holds 0.2 mol/m³, with an independent relative standard error of 2 %. Carbon, gas velocity and feed are the same in both runs. Wanted are the rate coefficient $k$, the Langmuir constant $K$, their errors, and the warning time between $x=1/100$ and $x=1/10$.

**Lecturer:** Which model?

**Student:** Langmuir equilibrium and a solid-phase linear driving force. With $q$ the adsorbed amount per bed volume,

$$q^*(c)=\frac{q_m K c}{1+Kc},\qquad \frac{\partial q}{\partial t}=k\,(q^*-q).$$

**Lecturer:** Add the remaining premises: constant temperature, constant superficial gas velocity $v$, plug flow without axial dispersion, and a front that has reached a steady shape before it leaves the bed.

## Why bed length drops out

**Student:** I object to the last premise. A longer bed gives the front more time to spread.

**Lecturer:** Let's see what a steady shape implies, then ask your data whether they contradict it. With void fraction $\varepsilon$, the material balance is

$$\varepsilon\frac{\partial c}{\partial t}+v\frac{\partial c}{\partial z}+\frac{\partial q}{\partial t}=0 .$$

A steady front moving at speed $w$ depends on $\tau=t-z/w$ alone. Then $\partial/\partial z=-(1/w)\,d/d\tau$, and one integration gives

$$q=\left(\frac{v}{w}-\varepsilon\right)c+\text{constant}.$$

Ahead of the front both $c$ and $q$ vanish, so the constant is zero. Behind it they are $c_0$ and $q_0=q^*(c_0)$. Therefore $q/q_0=c/c_0=x$.

**Student:** So the solid loading follows the gas concentration in proportion. Doesn't that put the solid at equilibrium?

**Lecturer:** No. Equilibrium follows the curved isotherm. Define $r=1/(1+Kc_0)$, which lies between 0 and 1, and divide the isotherm by $q_0$:

$$\frac{q^*}{q_0}=\frac{x}{r+(1-r)x}.$$

For $0<x<1$ the denominator is below 1, so $q^*/q_0$ exceeds $x$. That gap drives the uptake. Put it into the rate law.

**Student:** At a fixed outlet position,

$$\frac{dx}{dt}=k\left[\frac{x}{r+(1-r)x}-x\right]=\frac{k(1-r)\,x(1-x)}{r+(1-r)x}.$$

Inverting this and splitting into partial fractions, I get

$$k(1-r)\,dt=\left[\frac{r}{x}+\frac{1}{1-x}\right]dx .$$

**Lecturer:** Integrate from $x_1$ to $x_2$:

$$t_2-t_1=\frac{r\ln(x_2/x_1)+\ln[(1-x_1)/(1-x_2)]}{k(1-r)} .$$

Bed length doesn't appear. Under the stated premises, a longer bed delays all levels equally.

## Two unknowns, two combinations

**Student:** Then I take the total width from 1/10 to 9/10 and solve for $k$.

**Lecturer:** With which $r$?

**Student:** I could guess a strongly curved isotherm and set $r=0$.

**Lecturer:** That would put the answer in by hand. Name the three times $t_1,t_2,t_3$ and define

$$A=\ln 5,\qquad B=\ln(9/5).$$

What are the two intervals?

**Student:** From the width formula,

$$t_2-t_1=\frac{rA+B}{k(1-r)},\qquad t_3-t_2=\frac{rB+A}{k(1-r)}.$$

**Lecturer:** Now take their sum $S=t_3-t_1$ and their difference $U=t_3+t_1-2t_2$:

$$S=\frac{(1+r)(A+B)}{k(1-r)},\qquad U=\frac{A-B}{k}.$$

**Student:** The factor $1-r$ cancels in $U$! So the asymmetry gives $k$ by itself, while the width mixes $k$ and $r$.

**Lecturer:** Yes. Since $A>B$, the model requires $U>0$: the upper half of the front takes longer than the lower half. Now define

$$g=\frac{1+r}{1-r}=\frac{A-B}{A+B}\,\frac{S}{U}.$$

The inversion is

$$k=\frac{A-B}{U},\qquad r=\frac{g-1}{g+1},\qquad Kc_0=\frac{1-r}{r}=\frac{2}{g-1}.$$

Each pair $S,U$ with $U>0$ and $g>1$ gives one pair $k,r$ with $k>0$ and $0<r<1$.

## What the two beds say

**Student:** Before I average the runs, I want my objection about bed length tested. The short bed gives $S=$ 2035 s and $U=$ 519 s. The long bed gives $S=$ 2045 s and $U=$ 505 s. They differ.

**Lecturer:** Compare the differences with their errors. In one run, the coefficients of the times in $S$ are $-1,0,1$, and in $U$ they are $1,-2,1$. Thus

$$\operatorname{var}S=2\sigma^2,\qquad \operatorname{var}U=6\sigma^2,\qquad \operatorname{cov}(S,U)=(-1+0+1)\sigma^2=0 .$$

For the difference between two independent runs the variances double. The standard errors are $2\sigma=$ 12.0 s for $S$ and $\sqrt{12}\,\sigma=$ 20.8 s for $U$.

**Student:** The observed differences are 10.0 s and 14.0 s. Both lie within one standard error. So the steady shape is proved?

**Lecturer:** It isn't contradicted at this resolution. We keep it as a premise and average:

$$\bar S=\text{mean of the two }S,\qquad \bar U=\text{mean of the two }U .$$

**Student:** That gives $\bar S=$ 2040 s and $\bar U=$ 512 s. Hence $g=$ 1.853, and then:

- $k=$ 0.00200 s⁻¹
- $r=$ 0.299
- $Kc_0=$ 2.35
- $K=$ 11.7 m³/mol

**Lecturer:** These are parameters of the model inferred from made-up readings, so they aren't material constants of carbon.

## How the errors carry through

**Student:** The timing error is tiny beside times of thousands of seconds. Surely I can ignore it.

**Lecturer:** The absolute times don't enter the inversion. The differences do, and $U$ is the small one. Averaging two runs halves the variances:

$$\operatorname{var}\bar S=\sigma^2,\qquad \operatorname{var}\bar U=3\sigma^2,\qquad \operatorname{cov}(\bar S,\bar U)=0 .$$

To first order in the errors, $\delta k/k=-\delta\bar U/\bar U$, so

$$\frac{\sigma_k}{k}=\frac{\sqrt3\,\sigma}{\bar U}.$$

**Student:** That is 2.0 %. And $g$ is a ratio of uncorrelated quantities, so

$$\frac{\sigma_g}{g}=\sigma\sqrt{\frac{1}{\bar S^2}+\frac{3}{\bar U^2}} .$$

I get 2.05 %, and I suppose $K$ inherits the same percentage.

**Lecturer:** Differentiate before you suppose. From $Kc_0=2/(g-1)$,

$$\frac{\delta(Kc_0)}{Kc_0}=-\frac{g}{g-1}\,\frac{\delta g}{g},\qquad \frac{g}{g-1}=\frac{1+r}{2r}.$$

**Student:** So the percentage is multiplied by 2.17. As $r$ tends to zero, the factor grows without bound.

**Lecturer:** Right: in that limit $g$ approaches 1, and $Kc_0$ depends on the small remainder $g-1$. For $r$ itself, $\sigma_r=2\sigma_g/(g+1)^2$.

**Student:** Then $\sigma_r=$ 0.0093, and the relative error of $Kc_0$ is 4.5 %. Does an error in $c_0$ distort the levels $x$ as well?

**Lecturer:** Take the analyser to be linear, with zero offset, and let $x$ be the ratio of outlet signal to feed signal. Its scale factor cancels. The separately determined $c_0$ then enters at the final division alone, and with independent errors

$$\left(\frac{\sigma_K}{K}\right)^2=\left(\frac{\sigma_{Kc_0}}{Kc_0}\right)^2+\left(\frac{\sigma_{c_0}}{c_0}\right)^2 .$$

**Student:** So $K=$ 11.7 ± 0.57 m³/mol, and $k=$ 2.00 ± 0.041 in units of $10^{-3}$ s⁻¹.

## The warning time

**Student:** For the step from $x=1/100$ to $x=1/10$, I define $\lambda=\ln10$ and $\mu=\ln(11/10)$. The width formula gives

$$T=\frac{r\lambda+\mu}{k(1-r)},$$

which is 560 s. Adding the separate contributions of $\sigma_k$ and $\sigma_r$ in quadrature, I find an error of 26 s.

**Lecturer:** That treats $k$ and $r$ as independent. Both contain $\bar U$.

**Student:** But the timing errors are independent!

**Lecturer:** The timing errors are, but the parameters derived from them aren't. If $\bar U$ comes out too large, both $k$ and $r$ come out too small. The low $k$ raises $T$, and the low $r$ lowers it, so the two effects partly cancel. Return to the uncorrelated quantities:

$$\frac{1}{k(1-r)}=\frac12\left[\frac{\bar S}{A+B}+\frac{\bar U}{A-B}\right],\qquad
\frac{r}{k(1-r)}=\frac12\left[\frac{\bar S}{A+B}-\frac{\bar U}{A-B}\right].$$

Insert them into $T$.

**Student:** It becomes linear:

$$T=\frac{\lambda+\mu}{2(A+B)}\,\bar S-\frac{\lambda-\mu}{2(A-B)}\,\bar U .$$

So the variance is

$$\sigma_T^2=\sigma^2\left[\frac{(\lambda+\mu)^2}{4(A+B)^2}+\frac{3(\lambda-\mu)^2}{4(A-B)^2}\right].$$

The error is 12 s, smaller than my first value. The warning time is 560 ± 12 s.

**Lecturer:** And if you wanted a smaller error, would you build a longer bed?

**Student:** No. With the same $\sigma$ and a steady front, length changes neither $S$ nor $U$. I'd repeat the run: averaging $n$ independent runs divides the timing contribution to each standard error by $\sqrt n$ relative to one run. The error of a shared $c_0$ value stays in $K$.